# Why pre-existing defects flatten the early Weibull tail

**Question.** A thin oxide breaks down when defects form a connected path through it. Why does the early part of its Weibull plot become flatter if some of the defects were there before the stress began, and how flat can it become?

**Answer.**

## The mechanism

Divide the oxide into $N$ columns, each $n$ cells thick. A cell is either clean or defective, and a column conducts when all its $n$ cells are defective. The first conducting column breaks the device. Cells are taken to be independent and statistically alike, and a defect, once present, stays.

If every defect must be generated by the stress, a fatal column needs $n$ generation events. Each becomes more likely with time, so the failure probability rises steeply. A pre-existing defect fills a place in the path without needing any time. At early times generated defects are rare compared with initial ones, and most of the full columns were already full when the stress began. Their number does not depend on time, so the plot is nearly flat.

This suggests that the slope counts the stress-generated defects in a full column, a statement that can be derived.

## From occupation to slope

Let the probability that a cell is defective at time $t$ be

$$p(t)=p_0+c\,t^a .$$

Here $p_0$ is the initial occupation and $a>0$ is the generation exponent. With $t$ in seconds, $c$ has the unit s$^{-a}$. A cell is initially clean with probability $1-p_0$, and this factor is included in $c$. The power law is meant for $p$ well below one.

A column is full with probability $p^n$. The device survives if none of its $N$ columns is full, so the failed fraction $F$ obeys

$$1-F=(1-p^n)^N .$$

A Weibull distribution $F=1-\exp[-(t/\tau)^\beta]$ gives a straight line of slope $\beta$ when $W=\ln[-\ln(1-F)]$ is plotted against $\ln t$. Here, with the cumulative hazard $H=-\ln(1-F)$,

$$H=-N\ln(1-p^n),\qquad W=\ln N+\ln[-\ln(1-p^n)] .$$

Put $x=p^n$. Two derivatives are needed:

$$\frac{dW}{dx}=\frac{1}{(1-x)[-\ln(1-x)]},\qquad
\frac{dx}{d\ln t}=np^{n-1}\frac{dp}{d\ln t}=nx\,\frac{a\,c\,t^a}{p}.$$

Since $c\,t^a=p-p_0$, their product is

$$\frac{dW}{d\ln t}=na\left(1-\frac{p_0}{p}\right)\frac{x}{(1-x)[-\ln(1-x)]}.$$

For small $x$, $-\ln(1-x)=x+x^2/2+\dots$, so the denominator is $x-x^2/2+\dots$ and the last factor is $1+x/2+\dots$. At low density, $p^n\ll1$, this leaves

$$\boxed{\frac{dW}{d\ln t}\simeq na\left(1-\frac{p_0}{p}\right)}$$

The condition concerns one column, not the device: $Np^n$ may be of order one, so the law can hold even when most devices have failed. For $n=4$ and $p=0.5$, where $x=0.0625$, the full slope exceeds the low-density law by 3.3%.

## Why the slope counts generated defects

Expand the probability of a full column by the number $m$ of its defects that the stress has generated:

$$p^n=\sum_{m=0}^{n}\binom nm p_0^{\,n-m}(c\,t^a)^m .$$

The derivative $d/d\ln t$ multiplies the term with $m$ generated defects by $am$. Dividing by $p^n$ turns the terms into the probabilities of $m$ within a full column. At low density $W\simeq\ln N+\ln p^n$, and therefore

$$\frac{dW}{d\ln t}\simeq a\langle m\rangle .$$

A cell known to be defective was generated by the stress with probability $c\,t^a/p=1-p_0/p$. The mean over $n$ such cells is $\langle m\rangle=n(1-p_0/p)$, which returns the boxed law.

A simulation that draws initial defects and generation times cell by cell tests this link. It used 80,000 devices with $N=50$, $n=3$, $a=0.35$ and $p_0=0.1$. When $p$ had reached 0.2, full columns held 1.502 generated defects on average, against the predicted 1.5. The slope measured from the growing number of full columns, over one unit of $\ln t$, was 0.526. This agrees with $a$ times that mean within the sampling error of the slope, which is about 0.004 for the number of full columns counted.

## The two ends of the curve

When $c\,t^a\gg p_0$, the slope approaches $na$, the value without initial defects. When $c\,t^a\ll p_0$, it is approximately $na(c/p_0)t^a$ and vanishes as $t\to0$. The change is centred on the time $t_0$ at which the two kinds of defect are equally common:

$$c\,t_0^a=p_0,\qquad t_0=\left(\frac{p_0}{c}\right)^{1/a}.$$

There $p=2p_0$, on average half the defects in a full column are generated, and the slope is $na/2$. This average runs over all columns that are full at $t_0$. A column that becomes full just at $t_0$ must end on a generated defect and holds $1+(n-1)/2$ of them on average, 2.5 of 4 for $n=4$. The change is slow: the slope is 10% of $na$ at $c\,t^a=p_0/9$ and 90% at $c\,t^a=9p_0$, times a factor $81^{1/a}$ apart, which is 5.5 decades for $a=0.35$.

A zero slope means that the failed fraction has stopped changing as one goes to earlier times. It has reached the floor

$$F_0=1-(1-p_0^n)^N\simeq Np_0^n\qquad(Np_0^n\ll1).$$

These devices are dead before the stress starts. The vanishing slope therefore belongs to the full population, with the dead devices counted.

## What changes if dead devices are removed first

Among devices alive at time zero, the surviving fraction is $(1-F)/(1-F_0)$. Taking minus the logarithm gives the screened hazard, with $H_0=H(0)$:

$$H_s=H-H_0\simeq N(p^n-p_0^n).$$

With $r=p_0/p$, its logarithmic slope is

$$\frac{d\ln H_s}{d\ln t}
=\frac{np^{n-1}\,a(p-p_0)}{p^n-p_0^n}
=na\,\frac{1-r}{1-r^n}
=\frac{na}{1+r+\dots+r^{n-1}} .$$

The last form uses $1-r^n=(1-r)(1+r+\dots+r^{n-1})$. At early times $r\to1$, the denominator tends to $n$, and the slope tends to $a$. A device that passed the initial test needs at least one new defect, and the earliest failures come from columns that lacked just one. Screening thus leaves a flattened tail, but not a horizontal one. The limit $a$ assumes that generation starts afresh as $t^a$. If the initial defects come from an earlier stress of duration $t_s$ under the same law, so that $p=c(t+t_s)^a$, then $p-p_0$ grows linearly in $t$ at first and the screened slope tends to 1.

In the same simulation, the screened slope around $p=0.11$ was 0.371, against 0.384 from this formula, a difference of about one sampling standard deviation, which is 0.013 for the number of failures counted.

## Numbers for a thin gate oxide

Take $n=4$ cells of edge 0.6 nm, hence a thickness of 2.4 nm, and an area of 100 μm². Then $N=10^8\,\mathrm{nm^2}/0.36\,\mathrm{nm^2}=2.78\times10^8$. Let $a=0.35$, $p_0=4\times10^{-4}$ and $c=2\times10^{-4}$ s$^{-a}$. Without initial defects the slope would be $4\times0.35=1.40$. The floor and crossover are

$$F_0\simeq2.78\times10^8\,(4\times10^{-4})^4=7.1\times10^{-6},
\qquad t_0=2^{1/0.35}\ \mathrm{s}=7.2\ \mathrm{s}.$$

| $t$ (s) | $F$ | Slope, all | Slope, screened |
|---:|---:|---:|---:|
| $10^{-4}$ | $7.7\times10^{-6}$ | 0.027 | 0.360 |
| 1 | $3.6\times10^{-5}$ | 0.467 | 0.582 |
| 7.25 ($t_0$) | $1.1\times10^{-4}$ | 0.700 | 0.747 |
| $10^4$ | 0.214 | 1.297 | 1.297 |

At $t=1$ s, for example, $p=6\times10^{-4}$ and the slope is $1.40(1-4/6)=0.467$. The shortest times show the limit of the formula and are not practical measuring times. At the other end the value 1.40 is not reached while devices survive: the slope is 1.33 at 63% failures, and 99% of $na$ needs $p=100\,p_0$, where $Np^4\approx700$.

The time to 10 ppm failures shows what the flattening costs. Since $H\simeq10^{-5}$, the required occupation is $p=(10^{-5}/N)^{1/4}=4.36\times10^{-4}$. With initial defects,

$$t=\left(\frac{4.36\times10^{-4}-4\times10^{-4}}{2\times10^{-4}}\right)^{1/0.35}\simeq7.2\times10^{-3}\ \mathrm{s},$$

where the unrounded $p$ was used. With $p_0=0$ and the same $c$, the time is 9.2 s, about 1300 times longer. Of the 10 ppm, however, 7.1 ppm were dead at the start. After these are screened out, a further 10 ppm fail by 0.13 s, still about 70 times sooner than without initial defects.

Area matters as well. At fixed time, $N$ shifts $W$ vertically and leaves the slope unchanged. At fixed $F$, a larger area needs a smaller $p$ and so probes a flatter part of the curve. At $F=1\%$ the slope is 1.17 for 100 μm² and 0.68 for an area 100 times larger, with $p_0$ and $c$ held fixed.

## How far this carries over to real oxides

The thickness, exponent and stress are rough values for a thin SiO₂ gate oxide under accelerated test. The initial density, $1.9\times10^{18}$ cm$^{-3}$ or $4.4\times10^{11}$ cm$^{-2}$ through the film, is deliberately high for a good oxide. Even so the effect needs a large sample: only one device in $1.4\times10^5$ is dead at the start, and Weibull fits to simulated samples of 100 devices give a slope of $1.3\pm0.1$, against $1.4\pm0.1$ without initial defects. The floor varies as $p_0^4$: a tenfold smaller $p_0$ lowers it to about $7\times10^{-10}$. Real paths need not be straight, and of the corrections estimated in this section this one raises the floor most. If each step may lead to any of nine cells in the next layer, there are $9^3=729$ shortest paths per column. At leading order $N$ is replaced by $729N$. The slope at fixed time is unchanged, but the floor rises to $5.2\times10^{-3}$, and the slope at 63% failures falls from 1.33 to 1.02.

Replacing $N$ in this way neglects overlapping and longer paths. Complete enumeration of a small periodic strip, five cells wide and three thick with sideways and diagonal links, gives a slope 0.06% below the law at $p=8\times10^{-4}$ and 0.6% below it at $p=7.7\times10^{-3}$. This supports the leading-order argument but does not bound the error in a three-dimensional film.

Thickness variation is the next concern. If 1% of columns have three cells instead of four, the floor is multiplied by $0.99+0.01/p_0=26$. Thin spots also lower the slope without any initial defects, but then the early slope tends to $(n-1)a=1.05$, not to zero. With 1% thin columns this affects more than the tail: at 63% failures they still carry 62% of the hazard, and the slope is 1.18 instead of 1.40. These figures give thin columns the same $c$ as the others. At the same voltage a 1.8 nm spot sees 16 MV/cm and a tunnelling current a few hundred times larger, and any faster generation there raises its share of the hazard and moves the slope closer to 1.05. A flat tail is still no proof of pre-existing point defects, since any fixed fraction of initially shorted devices gives a plateau. Conversely, the floor needs initial defects in every layer. If the same number sat only in one interface layer, no column would be full at the start, and the early slope would tend to $(n-1)a=1.05$.

The other corrections change the floor less for these numbers:

- If $p_0$ varies between devices with a gamma distribution whose standard deviation is 50% of its mean, the floor rises by a factor 3.3, to 23 ppm, which already exceeds the 10 ppm target above, and the slope at $t_0$ falls from 0.70 to 0.58.
- If generation saturates as $1-e^{-ct^a}$, the generated occupation at 63% failures is 0.4% below $c\,t^a$.
- With a rough activation energy of 0.6 eV for the time scale, a stress 5 K hotter than 398 K shortens times by a factor 1.24. The slope at given $p$ does not change.

Tunnelling current could disturb the stress through a series voltage drop. At 12 MV/cm the oxide voltage is 2.88 V. For a free-electron emitter at zero temperature, let $\varepsilon$ be the depth of the normal energy below the Fermi level. The occupied transverse states number $m_e\varepsilon/(\pi\hbar^2)$ per area, and electrons arrive at a rate $d\varepsilon/(2\pi\hbar)$ per transverse state, so

$$J=\frac{e\,m_e}{2\pi^2\hbar^3}\int_0^\infty\varepsilon\,T(\varepsilon)\,d\varepsilon .$$

With the WKB transmission $T=\exp(-2\int\kappa\,dz)$, where $\kappa$ is the decay constant in the barrier, a barrier of 3.1 eV and a tunnelling mass of $0.5\,m_e$, $J$ is of order 0.1 A/cm². The device current is then about $10^{-7}$ A, which drops about 0.1 mV across 1 kΩ, negligible beside 2.88 V. The estimate is uncertain by more than a factor of ten: the exact transmission of the same barrier, for an emitter Fermi energy of 5 eV, gives about 0.4 A/cm², and a mass of $0.42\,m_e$ gives 1 to 3 A/cm², a drop of up to 3 mV or 0.1% of the oxide voltage.

## Calculated quantities

```
cells per column n = 4; exponent a = 0.35
cell edge = 0.6 nm; thickness = 2.4 nm
area = 100 um2; columns N = 2.778e+08
p0 = 4.0e-04; c = 2.0e-04 s^-a
initial defect density = 1.85e+18 cm^-3
initial areal density = 4.44e+11 cm^-2
time-zero failed fraction F0 = 7.111e-06
crossover time = 7.25 s
failed fraction at crossover = 1.138e-04
slope without initial defects n*a = 1.400
63.2 percent time = 2.961e+04 s; p there = 7.746e-03
t (s) | p | F | slope, all | slope, screened
1.000e-04 | 4.080e-04 | 7.694e-06 | 0.0273 | 0.3604
1.000e-02 | 4.399e-04 | 1.040e-05 | 0.1270 | 0.4014
1.000e+00 | 6.000e-04 | 3.600e-05 | 0.4667 | 0.5815
7.246e+00 | 8.000e-04 | 1.138e-04 | 0.7000 | 0.7467
1.000e+02 | 1.402e-03 | 1.074e-03 | 1.0007 | 1.0073
1.000e+04 | 5.424e-03 | 2.137e-01 | 1.2968 | 1.2968
2.961e+04 | 7.746e-03 | 6.321e-01 | 1.3277 | 1.3277
time to 10 ppm, with initial defects = 7.210e-03 s
time to 10 ppm, p0 = 0 and same c = 9.244e+00 s
time to further 10 ppm after screening = 1.310e-01 s
slope at F = 1 percent, area x1 = 1.172
slope at F = 1 percent, area x100 = 0.678
exact slope / low-density law at p = 0.5: 1.0330
simulation: n = 3, N = 50, p0 = 0.1, p = 0.2
simulation: chips = 80000; F = 0.3329
formula for simulated case: F = 0.3308
simulation: mean generated per full column = 1.502
simulation: column slope = 0.526
a times mean generated = 0.526
simulation: early screened slope = 0.371
law for early screened slope = 0.384
strip 5 x 3: minimal paths = 45
strip slope error at crossover = -0.062 %
strip slope error at p of t63 = -0.61 %
slanted paths per column = 729; F0 = 5.171e-03
slanted: p63 = 1.491e-03; slope there = 1.024
thin columns = 1 %; floor factor = 26.0
thin columns, p0 = 0: slope at 1 s = 1.057
thin columns, p0 = 0: early limit = 1.050
p0 spread 50 %: floor factor = 3.28
generation saturation at t63 = 0.37 %
activation energy = 0.6 eV; T = 398 K
5 K hotter: times shorter by factor 1.24
field = 12 MV/cm; oxide voltage = 2.88 V
barrier = 3.1 eV; tunnelling mass = 0.5 m_e
tunnelling current density = 1.4e-01 A/cm2
gate current = 1.4e-07 A; series R = 1000 ohm
series voltage drop = 0.14 mV
```
